**Talman min-max principle for the Dirac–Coulomb 1s level, variational collapse and kinetic balance**

In units ħ = m = c = 1, with V = −ν/r, ν = Zα, γ = √(1−ν²), D = d/dr − 1/r and radial components P (large) and Q (small) in the sector κ = −1, the Rayleigh quotient R[P,Q] is unbounded below, while min over P of max over Q of R equals γ for ν < 1; the inner maximum λ(P) is the root of F(λ,P) = ⟨P|1+V−λ|P⟩ + ∫(DP)²/(λ+1−V) dr, reached at Q = DP/(λ+1−V). The program asserts that the exact state solves the radial equations, that both roots of a two-function matrix collapse, that diagonalization over growing sets of Q approaches λ(P) from below, that a Newton step on F equals a Rayleigh quotient, and that F(γ,P) equals a perfect-square integral for random P. It further asserts that the matrix scheme gives decreasing upper bounds in nested exponential bases, that restricted kinetic balance (RKB, Q ∝ DP) lies below them for up to 8 functions, and that the ν⁶/8 and ν⁶/32 laws hold within a few percent at small ν. For Z = 80 with a point nucleus the output shows γ = 0.811906 (binding 96.116 keV), a 14-function bound 6.9×10⁻⁶ mc² above it, and recovery of the power γ and exponent ν from a search over r^s e^(−ar). With P = r(r+δ)^(γ−1) e^(−νr) the RKB energy falls to 0.580 mc² as δ → 0 while λ(P) tends to γ from above. For the supercritical model coupling ν = 1.1 it shows F(−1,P) = −3 and largest eigenvalues below −1.

## Numerical verification

```python
# Talman min-max principle for the Dirac-Coulomb 1s level (radial sector kappa = -1).
# Units hbar = m = c = 1. V = -nu/r, nu = Z*alpha, gamma = sqrt(1-nu^2), D = d/dr - 1/r.
# P, Q: large and small radial components; R[P,Q]: Rayleigh quotient of the Dirac operator.
# Under test: inf R = -infinity, but min_P sup_Q R = gamma for nu < 1; sup_Q R = lam(P) is the
# root of F(lam,P) = <P|1+V-lam|P> + int (DP)^2/(lam+1-V), reached at Q = DP/(lam+1-V);
# restricted kinetic balance (RKB, Q ~ DP) misses this maximum at order nu^6 and gives no bound;
# for nu > 1 the principle returns -1.  phi(a) = 2 a^1.5 r exp(-a r).
import numpy as np
import sympy as sp
from scipy.constants import fine_structure, physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import eval_genlaguerre

step = 0.03
r = np.exp(np.arange(-90.0, 9.3, step))
wt = step * r
def integ(f): return float(np.dot(f, wt))
def gram(A, B, g=1.0): return (A * (wt * g)) @ B.T
def phi(a): return 2 * a**1.5 * r * np.exp(-a * r)
def show(label, x, unit="mc^2", d=8): print(f"{label} = {x:.{d}g} {unit}")
def power(s, a):
    P = r**s * np.exp(-a * r)
    P = P / np.sqrt(integ(P * P))
    return P, ((s - 1) / r - a) * P
def rayleigh(P, DP, Q, nu):
    num = integ(P*P*(1 - nu/r)) + 2*integ(Q*DP) + integ(Q*Q*(-1 - nu/r))
    return num / (integ(P*P) + integ(Q*Q))
def F(lam, P, DP, nu):
    return integ(P*P*(1 - nu/r - lam)) + integ(DP*DP/(lam + 1 + nu/r))
def lam_of(P, DP, nu):
    hi = 2.0
    while F(hi, P, DP, nu) > 0:
        hi *= 2
    return brentq(F, -1 + 1e-12, hi, args=(P, DP, nu), xtol=1e-15, rtol=1e-15)
def dirac_levels(L, DL, S, nu):
    L, DL, S = np.atleast_2d(L), np.atleast_2d(DL), np.atleast_2d(S)
    off = gram(S, DL)
    H = np.block([[gram(L, L, 1 - nu/r), off.T], [off, gram(S, S, -1 - nu/r)]])
    M = np.block([[gram(L, L), 0*off.T], [0*off, gram(S, S)]])
    return eigh(H, M, eigvals_only=True)
def roots(a, b, nu):
    S = 8*(a*b)**1.5/(a + b)**3
    return np.linalg.eigvalsh(np.array([[1 - nu*a, -a*S], [-a*S, -1 - nu*b]]))
def laguerre_set(a, m):
    B = np.array([eval_genlaguerre(k, 2, 2*a*r)*r*np.exp(-a*r) for k in range(m)])
    return B / np.sqrt(np.diag(gram(B, B)))[:, None]

# exact 1s state solves both radial equations
x, n_ = sp.symbols("x n_", positive=True)
g_ = sp.sqrt(1 - n_**2)
Ps = x**g_*sp.exp(-n_*x); Qs = -n_/(1 + g_)*Ps
for res in ((1 - n_/x - g_)*Ps - sp.diff(Qs, x) - Qs/x,
            sp.diff(Ps, x) - Ps/x - (1 + n_/x + g_)*Qs):
    for xv, nv in ((sp.Rational(1, 7), sp.Rational(3, 5)), (3, sp.Rational(9, 10))):
        assert abs(sp.N(res.subs({x: xv, n_: nv}), 30)) < 1e-22

Z = 80
nu = Z*fine_structure; gam = np.sqrt(1 - nu*nu)
mc2 = physical_constants["electron mass energy equivalent in MeV"][0]*1e3
show("Z", Z, ""); show("1/alpha", 1/fine_structure, ""); show("mc^2", mc2, "keV")
show("nu", nu, ""); show("exact E = gamma", gam, d=10); show("binding", (1 - gam)*mc2, "keV")
show("exact Q/P", -nu/(1 + gam), "")

# collapse of plain minimization
for a, b in ((0.5, 2.0), (3.0, 0.7)):
    assert np.allclose(dirac_levels(phi(a), -a*phi(a), phi(b), nu), roots(a, b, nu), atol=1e-11)
    Ddag = (b - 2/r)*phi(b)
    assert abs(integ(phi(a)*Ddag) - integ(-a*phi(a)*phi(b))) < 1e-11
assert abs(dirac_levels(phi(50.), -50*phi(50.), phi(50.), 0.0)[0] + np.sqrt(2501)) < 1e-9
prev = gam
for a in (4.0, 16.0, 64.0):
    lo, up = dirac_levels(phi(a), -a*phi(a), phi(a*a), nu)
    assert up < prev and lo <= -1 - nu*a*a + 1e-8
    prev = up
    print(f"a={a:g}, b=a^2 (mc/hbar): lower {lo:.4f}, upper {up:.5f}, 1-nu*a {1-nu*a:.5f} mc^2")
assert abs(up - (1 - nu*64)) < 1e-2
run = minimize(lambda p: roots(*np.exp(p), nu)[1], np.log([nu, 1.2*nu]),
               method="L-BFGS-B", bounds=[(-3, 5), (-3, 5)])
assert run.fun < gam - 0.5
print(f"plain min of upper root, -3<ln a,ln b<5: a={np.exp(run.x[0]):.4g}, "
      f"b={np.exp(run.x[1]):.4g}, E={run.fun:.5f} mc^2")

# inner maximum: root of F against diagonalization over a growing set of Q
a0 = nu/gam
P, DP = phi(a0), -a0*phi(a0)
lam = lam_of(P, DP, nu)
show("a0 = nu/gamma", a0, "mc/hbar"); show("lam(phi(a0))", lam, d=10)
prev = -np.inf
for m in (1, 4, 12, 40):
    top = dirac_levels(P, DP, laguerre_set(a0, m), nu)[-1]
    assert prev < top <= lam + 1e-12
    prev = top
    show(f"  max over {m} Q functions", top, d=10)
assert lam - top < 1e-6
assert abs(dirac_levels(P, DP, DP, nu)[1] - gam) < 1e-12 and lam > gam + 1e-4
assert abs(rayleigh(P, DP, DP/(lam + 1 + nu/r), nu) - lam) < 1e-12
t, e = 0.5, 1e-4
slope = (F(t + e, P, DP, nu) - F(t - e, P, DP, nu))/(2*e)
Qt = DP/(t + 1 + nu/r)
assert abs(slope + 1 + integ(Qt*Qt)) < 1e-8
assert abs(t - F(t, P, DP, nu)/slope - rayleigh(P, DP, Qt, nu)) < 1e-8
one = minimize_scalar(lambda a: lam_of(phi(a), -a*phi(a), nu), bounds=(0.3, 1.5),
                      method="bounded", options={"xatol": 1e-9})
assert one.fun > gam
print(f"min-max over phi(a): a={one.x:.6f} mc/hbar, E={one.fun:.8f} mc^2")

# F(gamma,P) is a perfect-square integral, so lam(P) >= gamma
rng = np.random.default_rng(1)
for v in (0.3, nu, 0.95):
    g = np.sqrt(1 - v*v)
    for _ in range(20):
        c, s, a = rng.normal(size=3), rng.uniform(0.3, 2, 3), rng.uniform(0.2, 20, 3)
        parts = [power(si, ai) for si, ai in zip(s, a)]
        Pr = sum(ci*p[0] for ci, p in zip(c, parts)); Dr = sum(ci*p[1] for ci, p in zip(c, parts))
        square = integ((Dr + Pr/r - (g/r - v)*Pr)**2/(g + 1 + v/r))
        assert abs(F(g, Pr, Dr, v) - square) < 1e-9*(1 + square)
        assert lam_of(Pr, Dr, v) >= g - 1e-12

# outer minimum over r^s exp(-a r) finds the exact state
for v in (nu, 0.95):
    g = np.sqrt(1 - v*v)
    o = minimize(lambda p: lam_of(*power(*np.exp(p)), v), np.log([1.0, 1.2*v]), method="Nelder-Mead",
                 options={"xatol": 1e-7, "fatol": 1e-13, "maxfev": 1500})
    s, a = np.exp(o.x)
    ratio = (s - 1 - a)/(o.fun + 1 + v)
    assert abs(o.fun - g) < 1e-9 and abs(s - g) < 1e-4 and abs(a - v) < 1e-4
    assert abs(ratio + v/(1 + g)) < 1e-4
    print(f"nu={v:.6f}: s={s:.5f}, a={a:.5f}, E={o.fun:.9f}, gamma={g:.9f}, Q/P(r=1)={ratio:.5f}")

# matrix algorithm in an even-tempered basis
prev = np.inf
for n in (2, 4, 8, 14):
    ex = nu*2.0**(np.arange(n) - 1)
    L = np.array([phi(a) for a in ex]); DL = -ex[:, None]*L
    S, U = gram(L, L), gram(L, L, 1 - nu/r)
    def lowest(l):
        w, c = eigh(U + gram(DL, DL, 1/(l + 1 + nu/r)), S)
        return w[0], c[:, 0]
    l, trace = 1.0, []
    for _ in range(8):
        mu, c = lowest(l)
        Q = c @ DL/(l + 1 + nu/r)
        l += (mu - l)/(1 + integ(Q*Q)); trace.append(l)
    E = lam_of(c @ L, c @ DL, nu)
    assert abs(E - l) < 1e-8 and abs(brentq(lambda y: lowest(y)[0] - y, 0, 1.5) - E) < 1e-8
    assert gam < E < prev
    prev = E
    line = f"n={n}: Talman E={E:.9f}, E-gamma={E-gam:.3e}"
    if n <= 8:
        rkb = dirac_levels(L, DL, L, nu)[n]
        assert rkb <= E + 1e-9
        line += f", RKB-gamma={rkb-gam:.3e}"
    print(line + " mc^2")
    if n == 8:
        print("  Newton from 1:", " ".join(f"{y:.9f}" for y in trace[:4]), "mc^2")
assert E - gam < 1e-4
show("n=14 binding", (1 - E)*mc2, "keV")

# kinetic balance: orders in nu
def frozen(a, v): return rayleigh(phi(a), -a*phi(a), -a*phi(a)/2, v)
def frozen_min(v):
    return minimize_scalar(frozen, args=(v,), bounds=(0.3*v, 2/np.sqrt(3)), method="bounded",
                           options={"xatol": 1e-11})
dev = []
for v in (0.06, 0.03):
    g = np.sqrt(1 - v*v); Pv, Dv = phi(v), -v*phi(v)
    miss = (lam_of(Pv, Dv, v) - dirac_levels(Pv, Dv, Pv, v)[1])/v**6
    under = (g - frozen_min(v).fun)/v**6
    S3 = integ(phi(v)*phi(3*v))
    unb = (dirac_levels(Pv, Dv, phi(3*v), v)[1] - 1)/v**2
    assert abs(unb/(-1 + S3**2/2) - 1) < 0.01 and abs(32*under - 1) < 0.02
    dev.append(abs(8*miss - 1))
    print(f"nu={v}: RKB miss/nu^6={miss:.5f}, frozen undershoot/nu^6={under:.5f}, "
          f"b=3a (E-1)/nu^2={unb:.5f}")
assert dev[1] < 0.04 and dev[1] < dev[0]
show("-1+S^2/2 for b=3a", -1 + S3**2/2, "", 5)
assert abs(frozen(2.5, nu) - (-2.5*nu + 3 - 2/(1 + 2.5**2/4))) < 1e-11
fm = frozen_min(nu)
assert fm.fun < gam and frozen(100.0, nu) < -50
print(f"frozen Q=DP/2: local min a={fm.x:.5f}, E={fm.fun:.7f}; E(a=100)={frozen(100.0, nu):.4f} mc^2")
nu_f = 3*np.sqrt(3)/8
scan = np.linspace(0.2, 4, 200)
assert np.all(np.diff([frozen(a, nu_f + 0.005) for a in scan]) < 0)
assert np.any(np.diff([frozen(a, nu_f - 0.005) for a in scan]) > 0)
print(f"frozen minimum lost at nu={nu_f:.5f}, Z={nu_f/fine_structure:.2f}")
for delta in (1e-2, 1e-4, 1e-20):
    Pd = r*(r + delta)**(gam - 1)*np.exp(-nu*r); Dd = ((gam - 1)/(r + delta) - nu)*Pd
    rkb = dirac_levels(Pd, Dd, Dd, nu)[1]; tal = lam_of(Pd, Dd, nu)
    assert rkb < gam <= tal + 1e-12
    print(f"delta={delta:g} hbar/mc: RKB E={rkb:.7f}, Talman E={tal:.9f} mc^2")
assert abs(rkb - (1 - nu*nu/gam)) < 1e-5 and abs(tal - gam) < 1e-11
show("1-nu^2/gamma", 1 - nu*nu/gam)

# supercritical point charge
v, s, a = 1.1, 0.2, 10.0
Pc, Dc = power(s, a)
Fm = F(-1.0, Pc, Dc, v)
assert abs(Fm - (2 + a*((1/v - v)/s + 1/(2*v)))) < 1e-9 and Fm < 0
top = dirac_levels(Pc, Dc, laguerre_set(1.0, 40), v)[-1]
far = dirac_levels(Pc, Dc, phi(0.01), v)[-1]
assert top < -1 and -1.02 < far < -1
assert lam_of(Pc, Dc, 0.99) > np.sqrt(1 - 0.99**2)
print(f"nu={v}, s={s}, a={a:g}: 2(nu^2-1)={2*(v*v-1):.3f}, F(-1)={Fm:.6f} mc^2")
print(f"  max over 40 Q functions={top:.5f}, with Q=phi(0.01): {far:.5f} mc^2")
print("all good")
```

Output:

```
Z = 80 
1/alpha = 137.036 
mc^2 = 510.99895 keV
nu = 0.58378821 
exact E = gamma = 0.8119059869 mc^2
binding = 96.115843 keV
exact Q/P = -0.32219564 
a=4, b=a^2 (mc/hbar): lower -10.7845, upper -0.89128, 1-nu*a -1.33515 mc^2
a=16, b=a^2 (mc/hbar): lower -150.4693, upper -8.32105, 1-nu*a -8.34061 mc^2
a=64, b=a^2 (mc/hbar): lower -2392.1969, upper -36.36206, 1-nu*a -36.36245 mc^2
plain min of upper root, -3<ln a,ln b<5: a=39.03, b=148.4, E=-15.71146 mc^2
a0 = nu/gamma = 0.71903424 mc/hbar
lam(phi(a0)) = 0.8159700406 mc^2
  max over 1 Q functions = 0.8119059869 mc^2
  max over 4 Q functions = 0.8156034114 mc^2
  max over 12 Q functions = 0.8159620077 mc^2
  max over 40 Q functions = 0.8159700368 mc^2
min-max over phi(a): a=0.689656 mc/hbar, E=0.81571457 mc^2
nu=0.583788: s=0.81191, a=0.58379, E=0.811905987, gamma=0.811905987, Q/P(r=1)=-0.32220
nu=0.950000: s=0.31225, a=0.95000, E=0.312249900, gamma=0.312249900, Q/P(r=1)=-0.72395
n=2: Talman E=0.818240469, E-gamma=6.334e-03, RKB-gamma=4.470e-03 mc^2
n=4: Talman E=0.812749505, E-gamma=8.435e-04, RKB-gamma=3.324e-04 mc^2
n=8: Talman E=0.811927214, E-gamma=2.123e-05, RKB-gamma=1.445e-05 mc^2
  Newton from 1: 0.811920023 0.811927214 0.811927214 0.811927214 mc^2
n=14: Talman E=0.811912890, E-gamma=6.903e-06 mc^2
n=14 binding = 96.112316 keV
nu=0.06: RKB miss/nu^6=0.12088, frozen undershoot/nu^6=0.03148, b=3a (E-1)/nu^2=-0.78990
nu=0.03: RKB miss/nu^6=0.12366, frozen undershoot/nu^6=0.03131, b=3a (E-1)/nu^2=-0.78927
-1+S^2/2 for b=3a = -0.78906 
frozen Q=DP/2: local min a=0.76934, E=0.8086641; E(a=100)=-55.3796 mc^2
frozen minimum lost at nu=0.64952, Z=89.01
delta=0.01 hbar/mc: RKB E=0.7856758, Talman E=0.811938184 mc^2
delta=0.0001 hbar/mc: RKB E=0.7006904, Talman E=0.811906018 mc^2
delta=1e-20 hbar/mc: RKB E=0.5802365, Talman E=0.811905987 mc^2
1-nu^2/gamma = 0.58023629 mc^2
nu=1.1, s=0.2, a=10: 2(nu^2-1)=0.420, F(-1)=-3.000000 mc^2
  max over 40 Q functions=-1.01526, with Q=phi(0.01): -1.01100 mc^2
all good
```
